# The Buckingham barrier for oxygen pairs in silica and its damping: a numerical check

```python
"""
Result under test: the pair energy of two like ions,
    U(r) = A exp(-b r) - C/r^6 + Q/r ,   Q = q^2 e^2/(4 pi eps0),
has a barrier inside which it falls to minus infinity. Tang-Toennies damping,
C/r^6 -> C f6(beta r)/r^6, removes the divergence for every beta, and removes
the barrier too if beta is below a critical value.
A, b : strength (eV) and inverse range (1/A) of the exponential repulsion
C    : dispersion coefficient (eV A^6);  q : ion charge in units of e
beta : damping parameter (1/A);  f6 : damping function;  r : separation (A)
Parameters: oxygen-oxygen pair of the BKS rigid-ion model of silica.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammainc, lambertw

A, b, C, q = 1388.773, 2.76, 175.0, -1.2
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e10   # eV A
Q = q**2 * coulomb
r_ref, temperature, beta_alt = 2.6, 3000.0, 5.0
grid = np.linspace(0.05, 8.0, 20001)


def energy(r, Qv=Q, Cv=C, Av=A):
    return Av * np.exp(-b * r) - Cv / r**6 + Qv / r


def f6(y):
    return gammainc(7, y)      # regularized incomplete gamma function


def damped(r, beta, Qv=Q, Av=A):
    return Av * np.exp(-b * r) - C * f6(beta * r) / r**6 + Qv / r


def count_extrema(values):
    signs = np.sign(np.diff(values))
    return int(np.sum(signs[1:] != signs[:-1]))


def locate_maximum(function, low, high):
    found = minimize_scalar(lambda r: -function(r), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


# --- Short-range part alone: Lambert-W roots against direct optimization ---
L = 6 * C * b**6 / A
L_max = 7**7 * math.exp(-7)
x0 = float(np.real(-7 * lambertw(-L**(1 / 7) / 7, 0)))
x_well = float(np.real(-7 * lambertw(-L**(1 / 7) / 7, -1)))
r0, r_well = x0 / b, x_well / b
V0 = C / r0**6 * (6 / x0 - 1)
V_well = C / r_well**6 * (6 / x_well - 1)
r_num, V_num = locate_maximum(lambda r: energy(r, 0.0), 1.0, 2.3)
assert abs(r_num - r0) < 1e-5 and abs(V_num - V0) < 1e-8
r_num, V_num = locate_maximum(lambda r: -energy(r, 0.0), 2.8, 6.0)
assert abs(r_num - r_well) < 1e-4 and abs(-V_num - V_well) < 1e-8
# existence limit: two stationary points just below it, none just above
C_limit = L_max * A / (6 * b**6)
assert count_extrema(energy(grid, 0.0, 0.98 * C_limit)) == 2
assert count_extrema(energy(grid, 0.0, 1.02 * C_limit)) == 0

# --- Full pair energy: uniqueness, position and height of the barrier ---
x_peak = 5 + math.sqrt(11)
peak = x_peak**2 * (x_peak - 7) * math.exp(-x_peak)
Q_unique = A * peak / (5 * b)


def g_function(r, Qv):
    return A * b * r**7 * np.exp(-b * r) + Qv * r**5


assert np.all(np.diff(g_function(grid, 1.01 * Q_unique)) > 0)
assert np.any(np.diff(g_function(grid, 0.99 * Q_unique)) < 0)
assert Q > Q_unique and count_extrema(energy(grid)) == 1

r_bar = brentq(lambda r: g_function(r, Q) - 6 * C, 0.5, 3.0, xtol=1e-13)
x_bar = b * r_bar
U_bar = C / r_bar**6 * (6 / x_bar - 1) + Q / r_bar * (1 - 1 / x_bar)
r_num, U_num = locate_maximum(energy, 1.0, 2.3)
assert abs(r_num - r_bar) < 1e-5 and abs(U_num - U_bar) < 1e-8

r1 = r0 - Q * r0**5 / (6 * C * (7 - x0) / r0 + 5 * Q * r0**4)
assert abs(r1 - r_bar) < 0.005          # one Newton step, not converged
assert energy(r0) < U_num and 0 <= U_num - energy(r1) < 0.005
r_zero = brentq(energy, 0.5, r_bar)
assert energy(0.1) < energy(0.2) < energy(0.5) < -1000

# --- Damping function: three definitions and the small-distance limit ---
for y in (0.5, 2.0, 7.0, 15.0):
    explicit = 1 - math.exp(-y) * sum(y**k / math.factorial(k)
                                     for k in range(7))
    integral = quad(lambda t: t**6 * math.exp(-t), 0, y)[0] / 720
    assert abs(explicit - f6(y)) < 1e-12
    assert abs(integral - f6(y)) < 1e-9
r_small = 1e-4
dispersion_small = C * f6(b * r_small) / r_small**6
assert abs(dispersion_small / (C * b**7 * r_small / 5040) - 1) < 1e-3


def pull(r, beta):
    """Inward force of the damped dispersion term, eV/A."""
    return C * (6 * f6(beta * r) / r**7 - beta**7 * np.exp(-beta * r) / 720)


for r in (0.8, 1.4, 2.6):
    step = 1e-4
    slope = (C * f6(b * (r + step)) / (r + step)**6
             - C * f6(b * (r - step)) / (r - step)**6) / (2 * step)
    assert abs(-slope - pull(r, b)) < 1e-5
# for fixed r the pull falls with beta while beta*r < 1 and then rises
y_grid = np.linspace(0.2, 20, 400)
pull_change = np.diff(pull(1.0, y_grid))
assert np.all(pull_change[y_grid[1:] < 1] < 0)
assert np.all(pull_change[y_grid[:-1] > 1] > 0)

# --- Coulomb-only criterion C beta^5 M < Q ---
y_M, M = locate_maximum(
    lambda y: 6 * f6(y) / y**5 - y**2 * math.exp(-y) / 720, 1.0, 10.0)
M_quad = -y_M**2 / 720 * quad(
    lambda s: s**6 * (1 - y_M * s) * math.exp(-y_M * s), 0, 1)[0]
assert abs(M_quad / M - 1) < 1e-8
Q_needed = C * b**5 * M
assert count_extrema(damped(grid, b, 1.02 * Q_needed, 0.0)) == 0
assert count_extrema(damped(grid, b, 0.98 * Q_needed, 0.0)) == 2
beta_sufficient = (Q / (C * M))**0.2

# --- Sharp threshold with the exponential repulsion included ---
repulsion = A * b * np.exp(-b * grid) + Q / grid**2
beta_c = brentq(lambda beta: np.max(pull(grid, beta) / repulsion) - 1,
                b, 12.0)
r_touch = grid[np.argmax(pull(grid, beta_c) / repulsion)]
assert count_extrema(damped(grid, 0.99 * beta_c)) == 0
assert count_extrema(damped(grid, 1.01 * beta_c)) == 2
assert b < beta_sufficient < beta_alt < beta_c
for beta in (b, beta_alt):
    assert np.all(np.diff(damped(grid, beta)) < 0)
for beta in (b, beta_alt, 2 * beta_c):
    assert damped(1e-4, beta) > 1e4      # repulsive divergence at contact

kT = const.k * temperature / const.e
rise = U_bar - energy(r_ref)

print(f"A = {A:.3f} eV, b = {b:.2f} 1/A, C = {C:.1f} eV A^6, q = {q:.1f} e")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV A;  Q = {Q:.4f} eV A")
print("Short-range part alone (no Coulomb term)")
print(f"  L = {L:.2f};  largest L with a barrier = {L_max:.2f}")
print(f"  barrier: x0 = {x0:.4f}, r0 = {r0:.4f} A, energy = {V0:.3f} eV")
print(f"  well: x = {x_well:.3f}, r = {r_well:.3f} A, "
      f"energy = {V_well:.4f} eV")
print("Full pair energy")
print(f"  max of x^2(x-7)exp(-x) = {peak:.5f} at x = {x_peak:.4f}")
print(f"  Q that ensures a single barrier = {Q_unique:.3f} eV A")
print(f"  hand estimate: r1 = {r1:.4f} A, U(r1) = {energy(r1):.3f} eV")
print(f"  lower bound on height U(r0) = {energy(r0):.3f} eV")
print(f"  barrier position = {r_bar:.4f} A, b*r = {x_bar:.4f}")
print(f"  barrier height from infinity = {U_bar:.3f} eV")
print(f"  terms there: exponential {A * math.exp(-x_bar):.3f} eV, "
      f"dispersion {-C / r_bar**6:.3f} eV, Coulomb {Q / r_bar:.3f} eV")
print(f"  inner zero of U at r = {r_zero:.4f} A")
print(f"  U at {r_ref:.1f} A = {energy(r_ref):.3f} eV; "
      f"rise to barrier = {rise:.3f} eV")
print(f"  kT at {temperature:.0f} K = {kT:.4f} eV; rise/kT = {rise / kT:.1f}")
print("Tang-Toennies damping")
print(f"  M = {M:.4e} at y = {y_M:.3f}")
print(f"  C b^5 M = {Q_needed:.3f} eV A (compare Q)")
print(f"  sufficient bound on beta = {beta_sufficient:.3f} 1/A")
print(f"  critical beta = {beta_c:.3f} 1/A, force vanishes near "
      f"r = {r_touch:.2f} A")
print(f"  energies in eV: r (A), undamped, beta = {b:.2f} 1/A, "
      f"beta = {beta_alt:.2f} 1/A")
for r in (0.5, 1.0, r_bar, 2.0, r_ref):
    print(f"    {r:.4f}  {energy(r):.3f}  {damped(r, b):.3f}  "
          f"{damped(r, beta_alt):.3f}")
print(f"  undamped dispersion at {r_ref:.1f} A = {-C / r_ref**6:.4f} eV")
for beta in (b, beta_alt):
    print(f"  beta = {beta:.2f} 1/A: f6 at {r_ref:.1f} A = "
          f"{f6(beta * r_ref):.4f}, energy shift = "
          f"{damped(r_ref, beta) - energy(r_ref):.4f} eV")
print("tests ok")
```

Output:

```
A = 1388.773 eV, b = 2.76 1/A, C = 175.0 eV A^6, q = -1.2 e
e^2/(4 pi eps0) = 14.3996 eV A;  Q = 20.7355 eV A
Short-range part alone (no Coulomb term)
  L = 334.20;  largest L with a barrier = 750.97
  barrier: x0 = 4.1500, r0 = 1.5036 A, energy = 6.750 eV
  well: x = 10.927, r = 3.959 A, energy = -0.0205 eV
Full pair energy
  max of x^2(x-7)exp(-x) = 0.02226 at x = 8.3166
  Q that ensures a single barrier = 2.240 eV A
  hand estimate: r1 = 1.4404 A, U(r1) = 20.868 eV
  lower bound on height U(r0) = 20.541 eV
  barrier position = 1.4387 A, b*r = 3.9708
  barrier height from infinity = 20.868 eV
  terms there: exponential 26.190 eV, dispersion -19.735 eV, Coulomb 14.413 eV
  inner zero of U at r = 1.1479 A
  U at 2.6 A = 8.471 eV; rise to barrier = 12.398 eV
  kT at 3000 K = 0.2585 eV; rise/kT = 48.0
Tang-Toennies damping
  M = 2.4157e-04 at y = 4.062
  C b^5 M = 6.771 eV A (compare Q)
  sufficient bound on beta = 3.452 1/A
  critical beta = 5.860 1/A, force vanishes near r = 0.66 A
  energies in eV: r (A), undamped, beta = 2.76 1/A, beta = 5.00 1/A
    0.5000  -10809.144  384.446  231.959
    1.0000  -66.367  104.640  67.015
    1.4387  20.868  38.479  29.183
    2.0000  13.197  15.064  13.552
    2.6000  8.471  8.711  8.485
  undamped dispersion at 2.6 A = -0.5665 eV
  beta = 2.76 1/A: f6 at 2.6 A = 0.5762, energy shift = 0.2401 eV
  beta = 5.00 1/A: f6 at 2.6 A = 0.9741, energy shift = 0.0147 eV
tests ok
```
